# Polarization charge and minimum doping in reverse-graded AlGaN contacts

A metal placed directly on n-type AlGaN of high aluminium content meets a high barrier. One remedy is to grow a contact layer whose aluminium fraction falls towards the surface, so that the metal touches a material with a lower conduction band. In a metal-polar crystal this grade has a cost: the changing polarization leaves negative charge throughout the layer, and that charge repels the electrons which the layer should conduct. In neutral material the donors must balance this charge before they can supply mobile electrons.

Let $z$ point along [0001], from the transistor to the surface. The aluminium fraction $x$ falls from $x_0$ at $z=0$ to $x_L$ at $z=L$. Let $P$ be the component of polarization along $z$. Bound charge has density

$$\rho_{\rm pol}=-\frac{dP}{dz}=-\frac{dP}{dx}\frac{dx}{dz}.$$

Since $dx/dz<0$, the sign of $\rho_{\rm pol}$ is that of $dP/dx$, which must be found for a layer grown coherently, that is, with the in-plane lattice constant $a_t$ of the template below it.

Take a column of crystal with the cross-section of one unit cell. In the unstrained alloy its area is proportional to $a(x)^2$, and polarization times area is a charge: the dipole of the column per unit length. Let $P_h(x)$ be the polarization of the unstrained alloy, measured from a layered hexagonal structure with inversion symmetry. If the cell is squeezed sideways to the template's area without any other change, the column charge stays the same while the area becomes proportional to $a_t^2$. The polarization is then $P_h(a/a_t)^2$. The so-called proper piezoelectric constants describe the further change of the column charge under strain. With in-plane strain $\epsilon_1=a_t/a-1$ and normal strain $\epsilon_3$,

$$P=P_h\left(\frac{a}{a_t}\right)^2+2e_{31}\epsilon_1+e_{33}\epsilon_3 .$$

The factor 2 counts the two equal in-plane strains. The piezoelectric part is kept to first order in strain.

The area factor also removes an apparent dependence on the reference structure. Another reference may assign a different constant charge $\lambda$ to each column. It changes $P_h$ by $-\lambda/A(x)$, where $A(x)$ is the unstrained cell area. After multiplication by $A(x)/A_t=(a/a_t)^2$ the change is $-\lambda/A_t$, the same at every $z$, and its derivative vanishes. Without the area factor, the result would depend on the reference.

The normal strain follows from the free surface. The elastic energy density of a hexagonal crystal under these strains is

$$U=(C_{11}+C_{12})\epsilon_1^2+2C_{13}\epsilon_1\epsilon_3+\tfrac12C_{33}\epsilon_3^2 .$$

The template fixes $\epsilon_1$, while $\epsilon_3$ adjusts until $\partial U/\partial\epsilon_3=2C_{13}\epsilon_1+C_{33}\epsilon_3=0$. Hence $\epsilon_3=-2(C_{13}/C_{33})\epsilon_1$. Here the small effect of the electric field on the strain is neglected. Substitution gives

$$P=P_h r^2+2\epsilon_1 e,\qquad r=\frac{a}{a_t},\qquad e=e_{31}-e_{33}\frac{C_{13}}{C_{33}} .$$

A prime on a material quantity denotes its derivative with respect to $x$. From $\epsilon_1=1/r-1$ we have $\epsilon_1'=-r'/r^2$, so the product rule yields

$$\frac{dP}{dx}=P_h'r^2+2P_hrr'+2\epsilon_1e'-\frac{2e\,r'}{r^2},$$

$$e'=e_{31}'-\frac{e_{33}'C_{13}+e_{33}C_{13}'}{C_{33}}+\frac{e_{33}C_{13}C_{33}'}{C_{33}^2}.$$

Where the layer has the template's own composition, $r=1$ and $\epsilon_1=0$, and the result shortens to

$$\left.\frac{dP}{dx}\right|_{a=a_t}=P_h'+2(P_h-e)\frac{a'}{a}.$$

For AlGaN, $P_h'$ is positive but small. The second term is negative, because $a'<0$, $P_h>0$ and $e<0$, and it is the larger one. Thus $dP/dx<0$, and a fall of aluminium towards a metal-polar surface gives negative charge.

It is convenient to express this charge as a density of fixed acceptors,

$$N_{\rm pol}(z)=-\frac{\rho_{\rm pol}}{q}=\frac1q\frac{dP}{dx}\frac{dx}{dz}>0,$$

with $q$ the positive elementary charge. Let $N_D$ be the net donor density: ionized donors less filled acceptors. If the layer is locally neutral, electrons and holes of densities $n$ and $p$ satisfy

$$n-p=N_D-N_{\rm pol}.$$

Electrons outnumber holes precisely when the right side is positive. The minimum is therefore

$$N_{D,\min}(z)=N_{\rm pol}(z),$$

and it must be exceeded, not merely reached. In a wide-gap material holes are negligible once the right side is appreciable, so $n=N_D-N_{\rm pol}$. A contact that needs an electron density $n_0$ requires $N_D=N_{\rm pol}+n_0$, and filled acceptors from impurities or defects must be balanced by additional donors.

If the doping is uniform, it must exceed the largest value of $N_{\rm pol}$ in the layer. The mean,

$$\overline{N}_{\rm pol}=\frac{1}{L}\int_0^L N_{\rm pol}\,dz=\frac{P(x_L)-P(x_0)}{qL},$$

suffices as a local criterion if $P$ rises linearly with $z$. For fixed end compositions and thickness, that profile also has the lowest possible peak, since no function can have a maximum below its mean.

Consider a 50 nm layer graded linearly from $x_0=0.75$ to $x_L=0.30$ on a relaxed template with $x=0.75$. The following rough typical constants are interpolated linearly between GaN and AlN, in that order: $a=0.3189$ and $0.3112$ nm; $P_h=1.312$ and $1.351$ C/m²; $e_{31}=-0.55$ and $-0.68$ C/m²; $e_{33}=1.02$ and $1.57$ C/m²; $C_{13}=105$ and $108$ GPa; $C_{33}=400$ and $380$ GPa.

At the deep end, $P_h=1.341$ C/m², $e=-1.047$ C/m² and $a'/a=-0.0077/0.3131=-0.0246$. Therefore

$$\frac{dP}{dx}=0.039-2(1.341+1.047)(0.0246)=-0.078\ {\rm C/m^2}.$$

The composition gradient is $-0.45/(50\ {\rm nm})=-9.0\times10^6\ {\rm m^{-1}}$. With unrounded values the charge density is $-0.71$ C/cm³, or

$$N_{\rm pol}(0)=4.4\times10^{18}\ {\rm cm^{-3}}.$$

At the surface the in-plane strain is $-1.09\%$, $dP/dx$ is $-0.063$ C/m², and $N_{\rm pol}$ is $3.5\times10^{18}$ cm⁻³. The total rise of $P$ is 3.18 µC/cm², which corresponds to a mean $N_{\rm pol}$ of $4.0\times10^{18}$ cm⁻³. With these constants, uniform doping must thus exceed $4.4\times10^{18}$ cm⁻³, the value at the aluminium-rich end. This number is sensitive to the inputs, as discussed below.

These numbers also show what the area factor does. Omitting it reduces the calculated rise of $P$ from 3.18 to 0.23 µC/cm². Now take a reference with column charge $\lambda=3q/4$, which corresponds to ions of charge $\pm3q$ separated by a quarter of the spacing between successive layers of like ions, as in zincblende along [111]. With cell area $\sqrt3a^2/2$, the polarizations of GaN and AlN become $-0.052$ and $-0.082$ C/m². Omitting the area factor then gives 3.31 µC/cm². This is close to the full result because the polarization being multiplied is small. With the factor included, both references give 3.18 µC/cm².

With a uniform net donor density of $1.0\times10^{19}$ cm⁻³, the neutral rule predicts $n=6.04\times10^{18}$ cm⁻³ at mid-grade. About 40% of the donors there serve to balance polarization. For the same compositions and linear grade, $N_{\rm pol}$ varies as $1/L$. The thickness at which its peak equals this doping is

$$L_{\min}=50\ {\rm nm}\times\frac{4.406\times10^{18}}{1.0\times10^{19}}=22\ {\rm nm}.$$

The grade must be thicker than this for local neutrality to leave electrons everywhere.

Neutrality is itself an approximation, because a graded band edge requires an electric field. Let $\varepsilon$ be the permittivity, $F=-d\phi/dz$ the field, and $qV(x)$ the conduction-band offset, so that the band edge is $E_c=-q\phi+qV$. Gauss's law without holes reads

$$\frac{d}{dz}(\varepsilon F+P)=q(N_D-n).$$

In a well-doped layer $E_c$ stays nearly level with the Fermi energy. Then $\phi\simeq V+\text{constant}$, so $F\simeq-dV/dz$, and

$$n\simeq N_D-N_{\rm pol}+\frac1q\frac{d}{dz}\left(\varepsilon\frac{dV}{dz}\right).$$

A constant field in a uniform dielectric needs no charge; curvature of the band offset or a gradient of permittivity does. To size the term, take relative permittivities of 10.3 and 8.5 for GaN and AlN, a gap of $3.4(1-x)+6.1x-0.7x(1-x)$ eV, and 65% of the gap change in the conduction band. The term is then $2.4\times10^{16}$ cm⁻³ at mid-grade, or 0.4% of $n$.

The full equation can be solved by finite differences and Newton iteration, with Fermi-Dirac electrons of mass 0.20 to 0.30 free-electron masses, ionized donors, and a uniform 30 nm region on each side. For the example, with the side regions also doped to $1.0\times10^{19}$ cm⁻³, the solution at 300 K gives $6.06\times10^{18}$ cm⁻³ at mid-grade. Raising the temperature to 500 K, with material constants held fixed, leaves this rounded value unchanged. If the grade is reversed on the same template, the polarization charge becomes positive and the electron density rises to $1.40\times10^{19}$ cm⁻³.

Close to the threshold, a finite layer differs from neutral bulk material because electrons spill in from its neighbours and also spread between parts of the layer. Let the side regions have doping $N_b=2\times10^{19}$ cm⁻³, and call the layer conducting when its lowest electron density reaches 1% of $\overline{N}_{\rm pol}$. This is a chosen marker, not a sharp transition. For uniform doping of the 50 nm layer the numerical solution reaches it at $3.9\times10^{18}$ cm⁻³, about 12% below the local minimum. With side regions doped only to $5\times10^{16}$ cm⁻³ and the gradients of band offset and permittivity removed, the onset is $4.2\times10^{18}$ cm⁻³, so about a third of the shift comes from spreading inside the layer. If the doping instead follows the local charge as $N_D=fN_{\rm pol}(z)$, the required factor $f$ is 0.965, 1.004 and 1.009 for layers of 50, 200 and 800 nm. Without spill-in, the marker requires $(f-1)N_{\rm pol}=0.01\overline{N}_{\rm pol}$ at the surface, where $N_{\rm pol}$ is lowest, or $f=1.011$. The computed factors approach this value as the layer thickens.

A larger deficit $d=N_{\rm pol}-N_D>0$ creates a barrier. Suppose $d$ is uniform and the layer is emptied of electrons. Its negative charge is balanced by a depleted width $w$ in each side region, where $N_bw=dL/2$. For this estimate, neglect the gradients of band offset and permittivity. By symmetry the field then vanishes at mid-layer. Integrating Gauss's law twice from there to an edge gives a potential drop $qd(L/2)^2/(2\varepsilon)$. Each side region adds $qN_bw^2/(2\varepsilon)$. The barrier, in volts, is therefore

$$\Phi=\frac{qdL^2}{8\varepsilon}+\frac{qN_b}{2\varepsilon}\left(\frac{dL}{2N_b}\right)^2=\frac{qdL^2}{8\varepsilon}\left(1+\frac{d}{N_b}\right).$$

If the 50 nm layer is doped to half the mean polarization density, $N_D=d=1.98\times10^{18}$ cm⁻³ on average. With the mid-grade permittivity, $\Phi=1.32$ V. The numerical solution, which includes these gradients, the variation of $N_{\rm pol}$ and gradual depletion edges, gives 1.36 V measured from the deep side, 1.38 V from the surface side, and practically no electrons at the top of the barrier. The layer has nevertheless not become p-type: the conduction band is nowhere as much as half a gap above the Fermi level. It is a depleted barrier that blocks the contact. At a fixed ratio $N_D/N_{\rm pol}$, $d$ varies as $1/L$, so the leading term of $\Phi$ grows as $L$. A sufficiently thick underdoped layer can therefore bend its bands far enough to hold holes.

Preserving n-type conduction inside the layer does not by itself make a good metal contact. Near the metal, donors and polarization charge leave the net density $N=N_D-N_{\rm pol}$. If this is taken as uniform, a band bending of $V_b$ volts depletes a width

$$W=\sqrt{\frac{2\varepsilon V_b}{qN}}.$$

The polarization charge widens this region. The barrier profile is $V_b(1-z'/W)^2$, with $z'$ measured from the metal. For an electron of mass $m$ at the bottom of the band, the tunnelling probability in the semiclassical approximation is $e^{-S}$, where

$$S=\frac2\hbar\int_0^W\sqrt{2mqV_b}\left(1-\frac{z'}W\right)dz'=\frac{W}{\hbar}\sqrt{2mqV_b}.$$

Inserting $W$ gives

$$S=\frac{2V_b}{\hbar}\sqrt{\frac{m\varepsilon}{N}}=\frac{qV_b}{E_{00}},\qquad E_{00}=\frac{q\hbar}{2}\sqrt{\frac{N}{m\varepsilon}}.$$

For a chosen metal barrier of 0.80 eV, the example has $N=6.5\times10^{18}$ cm⁻³ at the surface. The Fermi level lies 0.043 eV above the band edge in neutral material of this density, so $V_b=0.843$ V. The formulas give $W=11.9$ nm, $E_{00}=31.5$ meV and $S=27$. Without the polarization charge, but with the same bending, $E_{00}$ would be 39.2 meV and $S$ would be 21.5. Even a layer doped well above the minimum therefore transmits poorly at the band bottom. Electrons with thermal energy tunnel higher up, where the barrier is thinner, and $E_{00}$ is comparable with the thermal energy of 25.9 meV, so thermally assisted tunnelling matters. A higher net density near the metal thins the barrier. At $10^{20}$ cm⁻³ the Fermi level lies about 0.34 eV above the band edge, so the same metal barrier gives a bending of 1.14 V, and $S$ falls to about 9 at the band bottom. For electrons at the Fermi level moving straight towards the metal, the corresponding exponent is about 4. All these exponents assume an abrupt depletion edge. The self-consistent band profile for the same uniform net density has a gradual tail, which raises the band-bottom exponents from 27 to about 32 and from 9 to about 14, and the Fermi-level exponent at $10^{20}$ cm⁻³ to about 5. The exponents also neglect the image force, which rounds and lowers the barrier and would reduce them by roughly one or two. The numerical surface field in the example is 1.5 MV/cm.

The material constants are a major uncertainty. For comparison, one combination of older values uses spontaneous polarizations of $-0.034$ and $-0.090$ C/m² with an added $0.021x(1-x)$ C/m², $e_{31}=-0.49$ and $-0.60$ C/m², and $e_{33}=0.73$ and $1.46$ C/m². Used without the area factor and with the same elastic constants, it raises the minimum from $4.4$ to $6.3\times10^{18}$ cm⁻³. The rise comes from the spontaneous part; the older piezoelectric constants alone would lower the minimum to $4.1\times10^{18}$ cm⁻³. That part is a near-cancellation between the column charges of GaN and AlN, which are proportional to $P_ha^2$, so $P_h$ and $a$ must be mutually consistent. The shifted-reference values found above differ between AlN and GaN by $-0.029$ C/m², whereas $-0.034$ and $-0.090$ differ by $-0.056$ C/m². With the latter pair, no bowing term, the area factor and the piezoelectric constants of the example, the minimum is $5.8\times10^{18}$ cm⁻³. A change of only 0.1% in the GaN lattice constant at fixed $P_h$ moves it from $4.4$ to $4.7\times10^{18}$ cm⁻³. The value $4.4\times10^{18}$ cm⁻³ may therefore be low, and a doping margin should cover this range.

Real layers may also break the assumption of coherence, since the surface is compressed by about 1%. The piezoelectric term supplies 1.99 of the 3.18 µC/cm². Relaxation would reduce this term, but it would also change the area factor, because the in-plane lattice constant would no longer be $a_t$. Dislocations may in addition carry charge and trap electrons. The values of $N_{\rm pol}$ given here therefore do not apply to a relaxed layer.

Finally, the minimum counts ionized net donors, not dopant atoms. For shallow hydrogen-like donors, the rough Mott criterion $N^{1/3}a_B^*=0.25$, with $a_B^*$ the donor's Bohr radius, gives $3\times10^{18}$ cm⁻³ at the deep end. The example is above this density, so freeze-out on isolated shallow donors is not expected. If silicon instead forms deep states, or if acceptor-like defects are numerous, the dopant concentration must be raised until the net ionized density exceeds $N_{\rm pol}$.
